# FIRE on a quadratic model: velocity mixing, the power test and the choice of Euler integrator

A strained crystal, a surface or a defect cell has stiff coordinates, such as bond stretches with periods of tens of femtoseconds, and soft collective coordinates with periods tens of times longer. An electronic-structure code returns the forces at a given geometry at considerable cost, so a relaxation is priced in force evaluations. Steepest descent must keep its step short enough for the stiffest coordinate and then creeps along the softest one. Giving the atoms inertia lets them gather speed along the soft valley, but the kinetic energy must be removed again and the stiff coordinates must not ring. The fast inertial relaxation engine, FIRE, does this with three rules wrapped around a molecular-dynamics step: it turns the velocity toward the force, it stops the atoms when they move uphill, and it adapts the time step. The two simplest molecular-dynamics steps, explicit and semi-implicit Euler, differ by one line of code and give minimizers whose cost can differ by a factor of ten. The statement that explicit Euler is always unstable and semi-implicit Euler is stable for $\omega\Delta t<2$ describes the bare integrators only. Inside FIRE both limits change.

## Model and scheme

Hartree atomic units are used, and all atoms carry the same mass $m$. The energy is quadratic,

$$E(\mathbf x)=\tfrac12\mathbf x^{T}H\mathbf x-\mathbf g\cdot\mathbf x,\qquad \mathbf F=-\nabla E=\mathbf g-H\mathbf x,$$

with $H$ symmetric and positive definite. Measured from the minimum along an eigenvector of $H$ with eigenvalue $m\omega^2$, a coordinate $x$ feels the force $-m\omega^2x$. With equal masses, every operation in FIRE is built from sums of vectors, dot products and lengths, which are unchanged by an orthogonal change of basis, so the algorithm may be analysed in the eigenbasis. For each mode we use the scaled velocity $u=v/\omega$, which has the dimension of length, and the dimensionless step $h=\omega\Delta t$. The energy of the mode is $\tfrac12m\omega^2(x^2+u^2)$.

The scheme makes one force call per pass.

```
v = 0;  dt = dt0;  alpha = alpha0;  npos = 0
for step = 0, 1, 2, ...
    F = force(x)
    if |F| < tol: stop
    P = F . v
    if P > 0:
        v = (1 - alpha) v + alpha |v| F / |F|
        npos = npos + 1
        if npos > Ndelay:
            dt = min(finc dt, dtmax);  alpha = falpha alpha
    else if step > 0:
        v = 0;  dt = fdec dt;  alpha = alpha0;  npos = 0
    vnew = v + dt F / m
    EE:  x = x + dt v
    SE:  x = x + dt vnew
    v = vnew
```

EE is explicit Euler, which moves the atoms with the velocity before the kick, and SE is semi-implicit Euler, which moves them with the velocity after it. The mixing parameter obeys $0<\alpha<1$. The guard on step 0 is needed because a start from rest has $P=0$ and would otherwise shrink the step for no reason. The mass is a free parameter: in terms of the displacement $\Delta t\,\mathbf v$, only $\Delta t^2/m$ enters at fixed $\Delta t$.

## The power test and the mixing step

For exact dynamics, $m\dot{\mathbf v}=\mathbf F$ gives $\frac{d}{dt}\tfrac12 m|\mathbf v|^2=\mathbf F\cdot\mathbf v$, and the chain rule gives $\frac{dE}{dt}=\nabla E\cdot\mathbf v=-\mathbf F\cdot\mathbf v$. So $P=\mathbf F\cdot\mathbf v$ is the rate at which the potential energy falls, and $P\le0$ means that the motion has stopped going downhill. In exact dynamics without mixing, the kinetic energy has then just passed a maximum, and setting $\mathbf v=0$ discards it there. Mixing removes part of it earlier, so in FIRE the kinetic energy at a reset can be well below its largest value in the run. $P$ is one number summed over all coordinates, so a mode that contributes little to the sum is invisible to the test.

Let $\theta$ be the angle between $\mathbf v$ and $\mathbf F$, $\hat{\mathbf F}=\mathbf F/|\mathbf F|$, and $\mathbf v'=(1-\alpha)\mathbf v+\alpha|\mathbf v|\hat{\mathbf F}$. Squaring, with $\mathbf v\cdot\hat{\mathbf F}=|\mathbf v|\cos\theta$,

$$|\mathbf v'|^2=|\mathbf v|^2\left[(1-\alpha)^2+\alpha^2+2\alpha(1-\alpha)\cos\theta\right].$$

Since $(1-\alpha)^2+\alpha^2=1-2\alpha(1-\alpha)$, this is

$$|\mathbf v'|^2=|\mathbf v|^2\left[1-2\alpha(1-\alpha)(1-\cos\theta)\right]\le|\mathbf v|^2 .$$

Mixing never adds kinetic energy. The dot product with $\mathbf F$ gives $P'=(1-\alpha)P+\alpha|\mathbf v||\mathbf F|$, and $P\le|\mathbf v||\mathbf F|$ then gives $P'\ge P$. The added term has no component perpendicular to $\mathbf F$, so $\mathbf v_\perp'=(1-\alpha)\mathbf v_\perp$. When $\theta=0$, $|\mathbf v|\hat{\mathbf F}=\mathbf v$ and the step is the identity. In one dimension $P>0$ forces $\theta=0$, so mixing does nothing there, and a one-dimensional test of an implementation cannot detect an error that leaves the step the identity at $\theta=0$, such as a wrong $\alpha$ or a missing mixing step. Mixing is a friction on the sideways motion only. With $\alpha=\gamma\Delta t$ and $\Delta t\to0$, mixing and kick add up to $m\dot{\mathbf v}=\mathbf F-m\gamma(\mathbf v-|\mathbf v|\hat{\mathbf F})$.

## The bare integrators

For one mode the kick is $v'=v-\Delta t\,\omega^2x$, and division by $\omega$ gives $u'=u-hx$. The EE drift is $x'=x+\Delta t\,v=x+hu$. Multiplying out $(1-ih)(x+iu)=(x+hu)+i(u-hx)$ shows that

$$x'+iu'=(1-ih)(x+iu).$$

The squared modulus gives $x'^2+u'^2=(1+h^2)(x^2+u^2)$. Every mode gains energy by the factor $1+h^2$ per step, for every $h>0$, and the stiffest gains most.

The SE drift is $x'=x+hu'=(1-h^2)x+hu$, so the step matrix acting on $(x,u)$ is

$$\begin{pmatrix}1-h^2&h\\-h&1\end{pmatrix},$$

with determinant $(1-h^2)+h^2=1$ and trace $2-h^2$. The form $Q=x^2+u^2-hxu$ is conserved. Using first $x'-hu'=x$, then $x'=x+hu'$, then $u'+hx=u$, then $u'=u-hx$,

$$Q'=x'(x'-hu')+u'^2=x'x+u'^2=x^2+u'(hx+u')=x^2+u'u=x^2+u^2-hxu .$$

Because $|xu|\le\tfrac12(x^2+u^2)$, $Q\ge(1-h/2)(x^2+u^2)$, and the motion is bounded for $h<2$. For $h>2$ the characteristic polynomial $\lambda^2-(2-h^2)\lambda+1$ takes the value $4-h^2<0$ at $\lambda=-1$, so one root lies below $-1$ and the motion grows with alternating sign.

## A stiff mode under a soft downhill motion

Consider the limiting case in which force and velocity lie almost wholly along a soft mode, $P>0$, and the stiff modes carry small residues. This is an assumption of the model; in a real relaxation several modes can share the force. Let the soft mode have force $F_s$ and velocity $v_s$ of the same sign, and let a stiff mode have small $x$, $v$ and force $F=-m\omega^2x$. Then $|\mathbf v|=\sqrt{v_s^2+v^2}=|v_s|+O(v^2)$, and likewise $|\mathbf F|=|F_s|+O(x^2)$ and $P=F_sv_s+O(xv)$. To first order the soft motion is undisturbed, mixing is the identity on it, and each stiff mode decouples from the others. The stiff component of the mixing step is

$$v_{\rm mix}=(1-\alpha)v-\alpha\frac{|\mathbf v|}{|\mathbf F|}m\omega^2x .$$

Dividing by $\omega$ and writing $\omega=h/\Delta t$,

$$u_{\rm mix}=(1-\alpha)u-bhx,\qquad b=\frac{\alpha\,m|\mathbf v|}{|\mathbf F|\,\Delta t}.$$

The ordinary kick is $-hx$, so $b$ is the strength of a second kick, delivered by the mixing, in units of the first. For a stiff mode, mixing is therefore damping plus this extra kick.

The kick gives, for both integrators, $u'=u_{\rm mix}-hx=(1-\alpha)u-(1+b)hx$. The drifts are $x'=x+hu_{\rm mix}$ for EE and $x'=x+hu'$ for SE, so

$$A_{\rm EE}=\begin{pmatrix}1-bh^2&(1-\alpha)h\\-(1+b)h&1-\alpha\end{pmatrix},\qquad A_{\rm SE}=\begin{pmatrix}1-(1+b)h^2&(1-\alpha)h\\-(1+b)h&1-\alpha\end{pmatrix}.$$

The determinants are

$$D_{\rm EE}=(1-\alpha)\left[1-bh^2+(1+b)h^2\right]=(1-\alpha)(1+h^2),$$

$$D_{\rm SE}=(1-\alpha)\left[1-(1+b)h^2+(1+b)h^2\right]=1-\alpha,$$

and the traces are $T_{\rm EE}=2-\alpha-bh^2$ and $T_{\rm SE}=2-\alpha-(1+b)h^2$. Neither determinant contains $b$, because the extra kick is a shear, which preserves area. At $\alpha=b=0$ the bare matrices are recovered.

The mixing can also be placed between kick and drift. The kick then raises the soft speed to $|\mathbf v|+\Delta t|\mathbf F|/m$ before mixing, so $b$ is replaced by $b+\alpha$, and $u'=(1-\alpha)(u-hx)-(b+\alpha)hx=(1-\alpha)u-(1+b)hx$, followed by $x'=x+hu'$. This is $A_{\rm SE}$ again, and everything said of SE in this section holds for that order too.

### Stability at frozen parameters

Both roots of $p(\lambda)=\lambda^2-T\lambda+D$, with $T$ and $D$ real, lie inside the unit circle if and only if $D<1$, $p(1)>0$ and $p(-1)>0$. If the roots are a complex pair, $|\lambda|^2=D$ and $p$ is positive on the whole real axis, so the three conditions reduce to $|\lambda|<1$. If the roots are real and in $(-1,1)$, their product is below 1, and $p(\pm1)=(\pm1-\lambda_1)(\pm1-\lambda_2)$ is a product of two factors of equal sign. Conversely, for real roots $p(1)>0$ puts both on the same side of $1$; both above would give $D>1$, so both are below. In the same way $p(-1)>0$ and $D<1$ put both above $-1$.

For EE, $D<1$ reads $1+h^2<1/(1-\alpha)$, that is $h^2<\alpha/(1-\alpha)$. Next,

$$p(1)=1-(2-\alpha-bh^2)+(1-\alpha)(1+h^2)=(b+1-\alpha)h^2>0,$$

$$p(-1)=1+(2-\alpha-bh^2)+(1-\alpha)(1+h^2)=4-2\alpha-(b-1+\alpha)h^2 .$$

The last expression is positive for all $h$ when $b\le1-\alpha$. Hence EE is stable if and only if

$$h^2<\frac{\alpha}{1-\alpha}\quad\text{and, when } b>1-\alpha,\quad h^2<\frac{4-2\alpha}{b-1+\alpha}.$$

Equating the two bounds shows that the second takes over at $b=1-\alpha+(4-2\alpha)(1-\alpha)/\alpha$. The first bound says that the friction $\alpha$ must beat the numerical heating $h^2$. With $\alpha=\gamma\Delta t$ small it becomes $\omega^2\Delta t<\gamma$, and it closes as $\alpha\to0$.

For SE, $D=1-\alpha<1$ always, $p(1)=1-(2-\alpha)+(1+b)h^2+1-\alpha=(1+b)h^2>0$, and $p(-1)=4-2\alpha-(1+b)h^2$. SE is stable if and only if

$$h^2<\frac{4-2\alpha}{1+b},$$

which tends to the bare limit $h<2$ as $\alpha,b\to0$. This bound lies below the second EE bound, whose denominator is smaller. For $b>(4-2\alpha)(1-\alpha)/\alpha-1$ it also lies below the first, so beyond that $b$ SE is the more restrictive of the two. For small $\alpha$ this crossover lies at large $b$, about 33 at $\alpha=0.1$, and SE has much the wider stable range at small and moderate $b$. The crossover falls as $\alpha$ grows, to $b=2$ at $\alpha=0.5$, and for $\alpha$ above about $0.72$ it is negative, so that EE has the wider range at every $b$.

For SE, $hu_n=x_n-x_{n-1}$, and substituting into $x_{n+1}=x_n+hu_{n+1}$ gives

$$x_{n+1}=x_n-(1+b)h^2x_n+(1-\alpha)(x_n-x_{n-1}),$$

the heavy-ball iteration with momentum $1-\alpha$. With $r=\sqrt{1-\alpha}$ we have $2-\alpha=1+r^2$, and the roots are complex when $T^2<4D$, that is $|1+r^2-(1+b)h^2|<2r$, or $(1-r)^2<(1+b)h^2<(1+r)^2$. Throughout that band $|\lambda|=\sqrt D=\sqrt{1-\alpha}$: all stiff modes in it decay at the same rate, whatever their frequency.

### Changing parameters

The parameter $b$ is not constant. Under a constant soft force from rest, $|\mathbf v|=n\Delta t|\mathbf F|/m$ after $n$ steps, so $b=\alpha n$. For a harmonic soft mode released from rest, $x_s\propto\cos\omega_st$, $|v_s|\propto\omega_s\sin\omega_st$ and $|F_s|\propto m\omega_s^2\cos\omega_st$, so

$$b=\frac{\alpha\tan\omega_st}{h_s},\qquad h_s=\omega_s\Delta t,$$

which diverges as the valley floor is approached. The exact linear response of the stiff mode over $n$ steps is the ordered product $A_n\cdots A_1$, and the eigenvalues of the single factors do not strictly decide whether a product grows. The determinant does give a strict statement. It is the product of the $D_i$ and also the product of the two singular values, so the larger singular value is at least $\sqrt{\prod_iD_i}$. If EE runs with $(1-\alpha)(1+h^2)>1$, some stiff perturbation grows at least as fast as that. The adaptive rules drive EE there, since after the delay each successful step raises $h$ until the cap is reached and lowers $\alpha$ toward zero. For SE the area always shrinks, which does not exclude growth along one direction when $(1+b)h^2>4-2\alpha$.

The linearization needs $|F|\ll|F_s|$, that is a stiff amplitude $a$ below about $(\omega_s/\omega)^2a_s$, with $a_s$ the soft amplitude. The power test responds later. The stiff contribution to $P$ is $-m\omega^3xu$ and the soft one is $-m\omega_s^3x_su_s$, so when $u_s$ is comparable with $x_s$ they compete only at $a\sim(\omega_s/\omega)^{3/2}a_s$, which is larger. Early in a run $u_s$ is small and the competing amplitude is lower. Between the two amplitudes the stiff force dominates $|\mathbf F|$. The soft component of the mixing step, $v_s'=(1-\alpha)v_s+\alpha|\mathbf v|F_s/|\mathbf F|$, then loses most of its second term, so mixing acts as a friction on the soft velocity too. The mixing term is bounded in length by $\alpha|\mathbf v|$, so the extra kick stops growing with $x$ in this regime, and the large-$b$ instability saturates. In the relaxations below no run diverges; EE with the larger step caps instead shows many resets and short runs.

For a stiff mode hidden under a soft downhill motion, stability at frozen parameters requires $h^2<\alpha/(1-\alpha)$ for EE, with a second bound at large $b$, and $h^2<(4-2\alpha)/(1+b)$ for SE. What remains is the effect of resets on a single mode, a worked example on a chain of silicon masses, and the cost and failure modes of the scheme.
